# How Often Is a 20 nm Transistor Free of Active Traps?: a numerical check

```python
"""
Result under test: a gate of area A contains no active trap with probability
P0 = exp(-N A), if traps of mean areal density N are placed independently and
uniformly. For a 20 nm x 20 nm gate and N = 1e11 cm^-2, P0 is about 67 percent.

Symbols: side = gate side (nm), density = active traps per nm^2,
mean_count = N A, p_empty = P0. Corrections for temperature, edge reach,
pairing, density spread, side-length errors and finite sites are also tested.
"""
import numpy as np
from scipy import constants, integrate, stats

NM2_PER_CM2 = 1e14
rng = np.random.default_rng(12345)

# Inputs
side = 20.0                     # nm
density_cm = 1e11               # cm^-2
density = density_cm / NM2_PER_CM2
area = side**2
mean_count = density * area
p_empty = np.exp(-mean_count)
p_one = mean_count * p_empty
p_more = 1 - p_empty - p_one
assert abs(p_empty - 0.67) < 0.005

# Random placement on a periodic sheet tiled by gates
gates_per_side = 800
n_gates = gates_per_side**2
sheet_side = gates_per_side * side
n_traps = int(round(density * sheet_side**2))


def counts_per_gate(x, y):
    """Number of traps in each gate of the periodic sheet."""
    ix = np.floor(x / side).astype(int) % gates_per_side
    iy = np.floor(y / side).astype(int) % gates_per_side
    return np.bincount(ix * gates_per_side + iy, minlength=n_gates)


counts = counts_per_gate(rng.uniform(0, sheet_side, n_traps),
                         rng.uniform(0, sheet_side, n_traps))
sim_empty = np.mean(counts == 0)
sim_one = np.mean(counts == 1)
sim_more = np.mean(counts >= 2)
# Tolerances are several standard deviations of the sampled fractions
assert abs(sim_empty - p_empty) < 0.0015
assert abs(sim_one - p_one) < 0.0025
assert abs(sim_more - p_more) < 0.0015

# Excess of the linear estimate: traps beyond the first in each gate
excess = mean_count - (1 - p_empty)
sim_excess = np.mean(np.maximum(counts - 1, 0))
assert abs(sim_excess - excess) < 0.0015

# Finite sheets approach the exponential
sheet_ratios = [10, 100, 10000]
finite_sheet = [(1 - 1 / m)**(mean_count * m) for m in sheet_ratios]
errors = [abs(p - p_empty) for p in finite_sheet]
assert errors[0] > errors[1] > errors[2] and errors[2] < 2e-5

# Sensitivity to density, checked by a finite difference of placement odds
step = 1e-3


def placement_empty(relative_density):
    """Miss probability for a fixed trap number on the large sheet."""
    return (1 - 1 / n_gates)**(n_traps * relative_density)


slope = (placement_empty(1 + step) - placement_empty(1 - step)) / (2 * step)
assert abs(slope / p_empty + mean_count) < 1e-5
p_half = np.exp(-mean_count / 2)
p_double = np.exp(-2 * mean_count)
assert abs(placement_empty(0.5) - p_half) < 1e-5
assert abs(placement_empty(2.0) - p_double) < 1e-5
target = 0.99
density_target = -np.log(target) / area * NM2_PER_CM2
assert abs(placement_empty(density_target / density_cm) - target) < 1e-6

# Density inferred from the empty fraction of measured devices
n_devices = 1000
se_fraction = np.sqrt(p_empty * (1 - p_empty) / n_devices)
se_density = (np.sqrt((1 - p_empty) / (n_devices * p_empty))
              / area * NM2_PER_CM2)
k = np.arange(1, n_devices + 1)
weights = stats.binom.pmf(k, n_devices, p_empty)
inferred = -np.log(k / n_devices) / area * NM2_PER_CM2
mean_inferred = np.sum(weights * inferred)
sd_inferred = np.sqrt(np.sum(weights * (inferred - mean_inferred)**2))
assert abs(sd_inferred / se_density - 1) < 0.01
assert abs(mean_inferred / density_cm - 1) < 0.01

# Temperature: width of the energy window with occupancy 5 to 95 percent
boltzmann_ev = constants.k / constants.e
temp_ref, temp_hot = 300.0, 398.0
occ_low, occ_high = 0.05, 0.95


def active_window(temperature):
    """Width in eV of the window of active trap energies."""
    return 2 * boltzmann_ev * temperature * np.log(occ_high / occ_low)


energy = np.linspace(-0.5, 0.5, 1000001)
spacing = energy[1] - energy[0]
for temperature in (temp_ref, temp_hot):
    for degeneracy in (1.0, 2.0):
        occupancy = 1 / (1 + np.exp(energy / (boltzmann_ev * temperature))
                         / degeneracy)
        active = (occupancy > occ_low) & (occupancy < occ_high)
        counted = np.count_nonzero(active) * spacing
        assert abs(counted - active_window(temperature)) < 3 * spacing
energy_density = density_cm / active_window(temp_ref)
density_hot = energy_density * active_window(temp_hot)
p_hot = np.exp(-density_hot / NM2_PER_CM2 * area)

# Edge reach: traps up to a distance reach outside the gate also count
reach = 1.0
area_reach = area + 4 * side * reach + np.pi * reach**2
cell = 0.02
half_width = side / 2 + 2 * reach
n_cells = int(round(2 * half_width / cell))
axis = -half_width + (np.arange(n_cells) + 0.5) * cell
outside = np.maximum(np.abs(axis) - side / 2, 0)
inside = outside[:, None]**2 + outside[None, :]**2 <= reach**2
assert abs(np.count_nonzero(inside) * cell**2 - area_reach) < 0.2
p_reach = np.exp(-density * area_reach)

# Pairing: every trap has one partner at a fixed distance, random direction
separation = 3.0
overlap = area - 4 * side * separation / np.pi + separation**2 / np.pi
p_pairs = np.exp(-density / 2 * (2 * area - overlap))
x1 = rng.uniform(0, sheet_side, n_traps // 2)
y1 = rng.uniform(0, sheet_side, n_traps // 2)
angle = rng.uniform(0, 2 * np.pi, n_traps // 2)
x_all = np.concatenate([x1, x1 + separation * np.cos(angle)])
y_all = np.concatenate([y1, y1 + separation * np.sin(angle)])
sim_pairs = np.mean(counts_per_gate(x_all, y_all) == 0)
assert abs(sim_pairs - p_pairs) < 0.003

# Density differing between devices (gamma distribution, unchanged mean)
spread = 0.30
v = spread**2
p_spread = (1 + v * mean_count)**(-1 / v)
p_spread_num = integrate.quad(
    lambda r: np.exp(-mean_count * r) * stats.gamma.pdf(r, 1 / v, scale=v),
    0, 6, epsabs=1e-11, limit=200)[0]
assert abs(p_spread - p_spread_num) < 1e-7

# Independent normal errors of the two side lengths
sigma_side = 1.0
nodes, node_weights = np.polynomial.hermite_e.hermegauss(20)
node_weights = node_weights / node_weights.sum()
lengths = side + sigma_side * nodes
p_sides = node_weights @ np.exp(-density * np.outer(lengths, lengths)) \
    @ node_weights
rise_sides = mean_count**2 * (sigma_side / side)**2
assert abs(p_sides / p_empty - 1 - rise_sides) < 5e-6

# At most one trap per Ge(100) surface site
lattice_ge = 0.566              # nm, rough value
n_sites = int(round(area * 2 / lattice_ge**2))
p_sites = (1 - mean_count / n_sites)**n_sites
sheet_gates = 10**6
total_sites = n_sites * sheet_gates
total_traps = mean_count * sheet_gates
p_no_replacement = np.exp(np.sum(np.log1p(
    -total_traps / (total_sites - np.arange(n_sites)))))
assert abs(p_sites - p_no_replacement) < 1e-6


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def show_case(label, probability):
    shift = 100 * (probability - p_empty)
    print(f"{label}: {100 * probability:.2f} % (shift {shift:+.3f} points)")


show("Gate side", f"{side:.0f}", "nm")
show("Gate area", f"{area:.0f}", "nm^2")
show("Gate area", f"{area / NM2_PER_CM2:.1e}", "cm^2")
show("Active trap density", f"{density_cm:.1e}", "cm^-2")
show("Mean traps per gate", f"{mean_count:.3f}")
show("P(no trap)", f"{100 * p_empty:.2f}", "%")
show("P(one trap)", f"{100 * p_one:.2f}", "%")
show("P(two or more)", f"{100 * p_more:.2f}", "%")
show("Gates in random placement", n_gates)
show("Traps in random placement", n_traps)
show("Placed: no trap", f"{100 * sim_empty:.2f}", "%")
show("Placed: one trap", f"{100 * sim_one:.2f}", "%")
show("Placed: two or more", f"{100 * sim_more:.2f}", "%")
for m, p in zip(sheet_ratios, finite_sheet):
    show(f"P(no trap), sheet of {m} gates", f"{100 * p:.3f}", "%")
show("Linear estimate 1 - mean", f"{100 * (1 - mean_count):.1f}", "%")
show("Excess counted by linear estimate", f"{100 * excess:.2f}", "points")
show("P(no trap), half density", f"{100 * p_half:.2f}", "%")
show("P(no trap), double density", f"{100 * p_double:.2f}", "%")
show("Density for 99 % empty gates", f"{density_target:.2e}", "cm^-2")
show("Devices measured", n_devices)
show("Std error of empty share", f"{100 * se_fraction:.2f}", "points")
show("Std error of inferred density", f"{se_density:.2e}", "cm^-2")
show("Same from exact binomial sum", f"{sd_inferred:.2e}", "cm^-2")
show("Reference temperature", f"{temp_ref:.0f}", "K")
show("Active window at reference", f"{active_window(temp_ref):.4f}", "eV")
show("Trap density per energy", f"{energy_density:.2e}", "cm^-2 eV^-1")
show("Hot temperature", f"{temp_hot:.0f}", "K")
show("Active window when hot", f"{active_window(temp_hot):.4f}", "eV")
show("Active density when hot", f"{density_hot:.3e}", "cm^-2")
show_case("P(no trap), hot", p_hot)
show("Edge reach", f"{reach:.1f}", "nm")
show("Area with edge reach", f"{area_reach:.1f}", "nm^2")
show_case("P(no trap), edge reach", p_reach)
show("Pair separation", f"{separation:.1f}", "nm")
show("Mean overlap area for pairs", f"{overlap:.1f}", "nm^2")
show_case("P(no trap), all paired", p_pairs)
show("Placed pairs: no trap", f"{100 * sim_pairs:.2f}", "%")
show("Relative density spread", f"{100 * spread:.0f}", "%")
show_case("P(no trap), density spread", p_spread)
show("Side-length error", f"{sigma_side:.1f}", "nm")
show_case("P(no trap), side errors", p_sides)
show("Ge lattice constant (rough)", f"{lattice_ge:.3f}", "nm")
show("Ge(100) sites under gate", n_sites)
show_case("P(no trap), one per site", p_sites)
print("success")
```

Output:

```
Gate side: 20 nm
Gate area: 400 nm^2
Gate area: 4.0e-12 cm^2
Active trap density: 1.0e+11 cm^-2
Mean traps per gate: 0.400
P(no trap): 67.03 %
P(one trap): 26.81 %
P(two or more): 6.16 %
Gates in random placement: 640000
Traps in random placement: 256000
Placed: no trap: 67.03 %
Placed: one trap: 26.83 %
Placed: two or more: 6.14 %
P(no trap), sheet of 10 gates: 65.610 %
P(no trap), sheet of 100 gates: 66.897 %
P(no trap), sheet of 10000 gates: 67.031 %
Linear estimate 1 - mean: 60.0 %
Excess counted by linear estimate: 7.03 points
P(no trap), half density: 81.87 %
P(no trap), double density: 44.93 %
Density for 99 % empty gates: 2.51e+09 cm^-2
Devices measured: 1000
Std error of empty share: 1.49 points
Std error of inferred density: 5.54e+09 cm^-2
Same from exact binomial sum: 5.55e+09 cm^-2
Reference temperature: 300 K
Active window at reference: 0.1522 eV
Trap density per energy: 6.57e+11 cm^-2 eV^-1
Hot temperature: 398 K
Active window when hot: 0.2020 eV
Active density when hot: 1.327e+11 cm^-2
P(no trap), hot: 58.82 % (shift -8.211 points)
Edge reach: 1.0 nm
Area with edge reach: 483.1 nm^2
P(no trap), edge reach: 61.68 % (shift -5.348 points)
Pair separation: 3.0 nm
Mean overlap area for pairs: 326.5 nm^2
P(no trap), all paired: 78.92 % (shift +11.886 points)
Placed pairs: no trap: 78.92 %
Relative density spread: 30 %
P(no trap), density spread: 67.51 % (shift +0.473 points)
Side-length error: 1.0 nm
P(no trap), side errors: 67.06 % (shift +0.027 points)
Ge lattice constant (rough): 0.566 nm
Ge(100) sites under gate: 2497
P(no trap), one per site: 67.03 % (shift -0.002 points)
success
```
